# Electron capture cross section from the 63 percent trap-filling charge

## Question

I am working on an exercise about oxide damage from plasma charging. Electrons are injected through a damaged gate oxide, and the trapped negative charge is followed by the shift of the flat-band voltage. The filling is said to be first order and to reach 63 percent after an injected charge of $1\ \mathrm{mC/cm^2}$. I am asked for the electron capture cross section of the traps.

I first tried setting the filled fraction equal to $\sigma Q/q$, but that line passes 100 percent if I keep injecting. I also don't see how an answer is possible without the trap density. Is the 63 percent a fraction of the injected electrons or of the traps? And once I have a cross section, is it really the size of a trap, and how far should I believe it for an actual oxide?

## Answer

The 63 percent is a fraction of the traps, or equivalently of the trapped charge at saturation. Your straight line is the beginning of the right law. It fails later because it lets electrons be captured by traps that are already full.

### The filling law

Let $q>0$ be the elementary charge, $Q$ the injected charge per unit area, counted positive, and $f$ the filled fraction of the traps. Assume for now that

- all traps have the same cross section $\sigma$, and each holds one electron;
- captured electrons stay, and the injection creates no new traps;
- so few electrons are captured that every depth in the oxide sees the same beam.

Take an oxide of area $A$. An electron crossing it at a random place hits a given trap with probability $\sigma/A$. A small extra charge $dQ$ per unit area brings $A\,dQ/q$ electrons, so the probability that a given trap is hit is

$$
\frac{\sigma}{A}\,\frac{A\,dQ}{q}=\frac{\sigma}{q}\,dQ .
$$

The area cancels. Only the empty fraction $1-f$ can respond, hence

$$
\frac{df}{dQ}=\frac{\sigma}{q}(1-f).
$$

This is what first order means here: the rate is proportional to the first power of the number of empty traps. Separate the variables and integrate from $f=0$ at $Q=0$:

$$
\int_0^f\frac{df'}{1-f'}=\frac{\sigma}{q}\int_0^Q dQ'
\quad\Rightarrow\quad
-\ln(1-f)=\frac{\sigma Q}{q},
$$

$$
f=1-e^{-\sigma Q/q}.
$$

For $\sigma Q/q\ll1$ this becomes $f\approx\sigma Q/q$, your straight line. For large $Q$ it levels off at $f=1$.

The trap density $N$ per unit area has dropped out because $f$ is a ratio. The early slope of the trapped density, $N\sigma/q$, gives only the product $N\sigma$. The saturation level of the trapped charge supplies $N$, and the charge needed to approach it supplies $\sigma$. The flat-band plateau alone gives only $N$ times the mean distance of the charge from the gate, so $N$ also needs the depth distribution.

### The number

Solving for the cross section gives

$$
\sigma=-\frac{q}{Q}\ln(1-f).
$$

The figure of 63 percent stands for $1-1/e=0.6321$. Then $1-f=1/e$, the logarithm is $-1$, and

$$
\sigma=\frac{q}{Q_{63}}
=\frac{1.602\times10^{-19}\ \mathrm{C}}{1.0\times10^{-3}\ \mathrm{C/cm^2}}
=1.6\times10^{-16}\ \mathrm{cm^2},
$$

or $0.016\ \mathrm{nm^2}$. The straight line would have given $0.632\,q/Q_{63}=1.0\times10^{-16}\ \mathrm{cm^2}$, which is too small because it ignores the filling of the traps.

Taking 63 percent literally as $0.63$ gives $1.59\times10^{-16}\ \mathrm{cm^2}$, the same to two digits. A reading error matters more. With $Q$ fixed, differentiation gives

$$
\frac{d\sigma}{\sigma}=\frac{df}{(1-f)[-\ln(1-f)]},
$$

which is $e\,df$ at $f=1-1/e$. An error of $0.02$ in $f$ therefore moves $\sigma$ by about 5 percent. Directly, $f=0.61$ gives $1.51\times10^{-16}$ and $f=0.65$ gives $1.68\times10^{-16}\ \mathrm{cm^2}$.

The law can be tried without using the differential equation. I threw 1,499,999 random electrons at 10,000 discs, each of area $1.602\times10^{-16}\ \mathrm{cm^2}$, up to a charge of $3\ \mathrm{mC/cm^2}$. A disc counted as filled at its first hit, and an electron landing where discs overlap was credited only to the disc with the nearer centre. The 63.2 percent point came at $1.026\ \mathrm{mC/cm^2}$, which is 2.6 percent above the formula.

Two causes together can account for this deviation. Counting noise in $f$ is $\sqrt{f(1-f)/10000}=0.0048$, or about 1.3 percent in $Q_{63}$. The second cause is the crediting rule. The discs overlap slightly: their total area is 0.02 of the box, so they cover only $1-e^{-0.02}$ of it on average. Because shared area is divided between neighbours, the mean catching area per disc is about 1 percent too small. Crediting an electron to every disc it hits removes this bias, so it belongs to the bookkeeping, not to the filling law.

### What if the plasma has already filled some traps?

Suppose the filled fraction is $f_0$ when the injection starts. Integrating from $f_0$ instead of zero gives $1-f=(1-f_0)e^{-\sigma Q/q}$. Therefore

$$
\frac{f-f_0}{1-f_0}
=\frac{1-(1-f_0)e^{-\sigma Q/q}-f_0}{1-f_0}
=1-e^{-\sigma Q/q}.
$$

The same 63 percent rule holds if you use the change since the start, divided by the total change up to saturation. This also works for the flat-band voltage when the traps are unevenly distributed in depth. Each trap contributes with a fixed weight, and every empty fraction shrinks by the same factor.

### Has the plateau been reached?

Suppose you stop at $3Q_{63}$ and take the last reading as saturation. The true filling there is $1-e^{-3}=0.950$. Your apparent 63.2 percent point lies at $Q=xQ_{63}$, where

$$
1-e^{-x}=(1-e^{-1})(1-e^{-3})=0.6006,
\qquad x=-\ln(0.3994)=0.918.
$$

The inferred cross section is too large by the factor $1/x=1.089$, about 9 percent.

### Does one point show that the filling is first order?

No. The exercise supplies that information. Suppose half the traps have $\sigma_1=5.59\times10^{-16}\ \mathrm{cm^2}$ and half have one tenth of that. This mixture also reaches 63.2 percent at $1\ \mathrm{mC/cm^2}$, although neither cross section equals $1.6\times10^{-16}\ \mathrm{cm^2}$.

A second point separates the cases. For a mixture, the empty fraction is the average $g(Q)=\langle u\rangle$ with $u=e^{-\sigma Q/q}$. At three times the charge each $u$ becomes $u^3$. Since $u^3$ is a convex function for $u\ge0$,

$$
g(3Q)=\langle u^3\rangle\ge\langle u\rangle^3=g(Q)^3,
$$

with equality only if all the cross sections are equal. At $3\ \mathrm{mC/cm^2}$ a single cross section gives 95.0 percent filling, while the mixture above gives 82.5 percent. The test misses narrow mixtures: for two equal groups whose cross sections differ by a factor of two, the filling is 93.3 percent, within a reading error of $0.02$ of the single-trap value. It can also miss a wide mixture with unequal weights: if 10 percent of the traps have 100 times the cross section of the rest, the filling is 93.9 percent. Such a group shows up only at small charge, so early points are needed as well. The comparison also needs the true saturation level, so the injection must continue well past the second point. For the factor-of-ten mixture, a plateau read at $10\ \mathrm{mC/cm^2}$ still makes the inferred cross section about 6 percent larger than the value found with the true plateau.

### What if electrons escape again?

Let the current density $J$ be constant. The capture rate of an empty trap is $c=\sigma J/q$. If each filled trap also loses its electron at rate $r$, then

$$
\frac{df}{dt}=c(1-f)-rf=c-(c+r)f .
$$

Setting the left side to zero gives the plateau $f_\infty=c/(c+r)$. The deviation $f_\infty-f$ decays at rate $c+r$, so for initially empty traps

$$
f=\frac{c}{c+r}\left[1-e^{-(c+r)t}\right].
$$

The curve is still exponential, but 63.2 percent of its plateau is reached at $t=1/(c+r)$. The charge injected by then is $J/(c+r)$, and the rule $q/Q_{63}$ returns

$$
\sigma_{\rm app}=\frac{q(c+r)}{J}=\sigma+\frac{qr}{J}.
$$

For $r/c=0.20$, the plateau falls to 83.3 percent of the traps and the inferred cross section is 20 percent too large. The second-point test does not reveal this error, because the normalized curve keeps its shape. Changing $J$ at fixed oxide field and temperature does: if $\sigma$ and $r$ then stay fixed, $\sigma_{\rm app}$ is a straight line in $1/J$, and its intercept is $\sigma$. This needs a single rate $r$ that does not depend on $J$. If the injected electrons themselves release trapped ones, $r$ is proportional to $J$, the term $qr/J$ is constant, and changing $J$ does not reveal the error. A rate that varies steeply with depth, as in the tunnelling example below, does not give this straight line either.

### Numbers for an oxide

Consider a 50 nm thermal $\mathrm{SiO_2}$ gate oxide, as used in high-voltage devices, after exposure to plasma charging. The traps are read out by substrate hot-electron injection: electrons are heated in the silicon and enter the oxide over its barrier. This allows a low oxide field, here $2\ \mathrm{MV/cm}$, with the gate positive. I choose $J=10\ \mathrm{\mu A/cm^2}$, a temperature of 300 K, and $N=2\times10^{11}\ \mathrm{cm^{-2}}$ traps spread uniformly in depth. The injection takes

$$
t=\frac{Q_{63}}{J}=\frac{10^{-3}}{10^{-5}}\ \mathrm{s}=100\ \mathrm{s},
$$

so the capture rate is $c=0.01\ \mathrm{s^{-1}}$.

**Beam loss.** When all traps are empty, the captured fraction of the beam is $N\sigma=3.2\times10^{-5}$. Loss of beam by capture is negligible here.

**Field of the trapped charge.** Let $x$ run from the substrate to the gate, with oxide thickness $d$ and permittivity $\epsilon=3.9\,\epsilon_0$. Full traps give the charge density $\rho=-qN/d$. At flat band the field vanishes at $x=0$, so Gauss's law gives $E(x)=\rho x/\epsilon$. The gate voltage needed to reach this condition shifts by

$$
\Delta V_{\rm FB}=-\int_0^d\frac{\rho x}{\epsilon}\,dx
=-\frac{\rho d^2}{2\epsilon}
=\frac{qNd}{2\epsilon}=0.232\ \mathrm{V}.
$$

During injection at fixed oxide voltage, the field change must integrate to zero. It is therefore $\rho(x-d/2)/\epsilon$, with the largest magnitude $qN/(2\epsilon)=0.046\ \mathrm{MV/cm}$ at the two faces. That is 2.3 percent of the applied field. If $\sigma$ varies locally as $F^{-p}$ with the field strength $F$, its largest relative change is about $p$ times 2.3 percent.

**Escape.** Take a trap depth $E_t=2.5$ eV below the oxide conduction band, and a rough attempt rate $\nu=10^{13}\ \mathrm{s^{-1}}$. Thermal emission at $\nu e^{-E_t/k_BT}$, where $k_B$ is Boltzmann's constant and $T$ the temperature, is about $10^{-29}\ \mathrm{s^{-1}}$ without a field. The field raises it by many orders through barrier lowering and thermally assisted tunnelling, to roughly $10^{-20}\ \mathrm{s^{-1}}$ for a trap that is neutral when empty. Even with a Coulomb-lowered barrier it stays below $10^{-14}\ \mathrm{s^{-1}}$ for this trap depth, negligible over 100 s.

Tunnelling to a nearby electrode is different. In the WKB approximation its rate is $\nu e^{-S}$. The conduction band rises towards the substrate and falls towards the gate, so for a trap at distance $y$ from the electrode

$$
S_\pm=\frac{2\sqrt{2m^*}}{\hbar}\int_0^y\sqrt{E_t\pm qFy'}\,dy'
=\pm\frac{4\sqrt{2m^*}}{3\hbar qF}
\left[(E_t\pm qFy)^{3/2}-E_t^{3/2}\right].
$$

The upper sign is for the substrate and the lower for the gate, as long as $qFy<E_t$. I use a rough effective mass $m^*=0.42$ electron masses and assume that the electrode has free states at the trap's energy.

Escape and capture are equally fast where $S=\ln(\nu/c)=\ln10^{15}=34.5$. This happens 3.10 nm from the substrate and 3.56 nm from the gate. Traps nearer to the electrodes stay mostly empty. The flat-band signal weights charge by its distance from the gate, so the missing fraction is approximately

$$
1-\left(1-\frac{3.10}{50}\right)^2+\left(\frac{3.56}{50}\right)^2
=0.120+0.005=0.125 .
$$

Integrating over all depths without the sharp edges also gives 12.5 percent. Yet the inferred $\sigma$ rises by only 0.5 percent. The reason is the narrow transition: the tunnelling rate changes by a factor $e$ over roughly 0.1 nm. Few traps therefore have $r$ comparable to $c$. Those much closer to an electrode hardly contribute, and those much deeper follow the original law. In this example tunnelling spoils the trap count more than the cross section.

Two limits apply. First, the assumption of free states is marginal at the substrate. With a Si/$\mathrm{SiO_2}$ barrier of roughly 3.1 to 3.2 eV, a trap 3.10 nm deep lies within 0.1 eV of the silicon conduction-band edge, below the lowest state of the inversion layer. That state lies about 0.12 to 0.13 eV above the band edge, depending on how much of the surface charge is inversion charge. Elastic escape then stops somewhat nearer the interface, and the traps just beyond that point lie below occupied silicon states and fill by tunnelling, without the beam. The signal lost during injection is then about 10 to 12 percent for this range of barriers, and the fast extra filling raises the inferred $\sigma$ by about 1 to 3 percent. If the gate bias is applied well before the injection, those traps are already full, the injected signal loses about 12 percent, and $\sigma$ stays within 0.5 percent. For this effective mass, the figure of 12.5 percent is an upper estimate only while the field is on. At flat band the tilt is gone, the traps lie above the silicon band edge at every depth, and escape continues: the loss is about 13 percent after 10 s at zero field and about 13.5 percent after 100 s, while the inferred $\sigma$ stays within 0.5 percent. All these depths and losses depend on the rough mass, used here 2 to 3 eV inside the gap. A two-band dispersion with a 9 eV gap, or a parabolic mass of 0.30, moves the depths to about 3.7 and 4.2 nm and the losses of 12.5 to 13.5 percent to about 15 to 16 percent; a mass of 0.50 gives 11.5 to 12.3 percent. Second, the result needs deep traps. At this field the whole tilted barrier has $S=4\sqrt{2m^*}E_t^{3/2}/(3\hbar qF)$, which falls below 34.5 for $E_t$ under about 1.3 eV. Such traps empty into the oxide conduction band at every depth, and both the plateau and the inferred $\sigma$ are spoiled. Thermally assisted tunnelling at 300 K moves this limit deeper: escape matches capture near 1.4 eV, and the error in $\sigma$ falls below 5 percent only beyond about 1.5 eV, or about 1.7 to 1.8 eV if a Coulomb attraction lowers the barrier.

### Is this the size of a trap?

Not directly. A disc of area $\sigma$ has a radius of 0.071 nm, but the derivation counted electrons by their net passage through the oxide. Scattered electrons travel a longer, crooked path.

Let $n$ be the density of moving electrons, $\langle v\rangle$ their mean speed and $v_d$ their drift velocity. If a trap presents the area $\sigma_{\rm mic}$ to electrons from every direction, independent of speed, it captures at the rate $n\sigma_{\rm mic}\langle v\rangle$. The current density is $J=qnv_d$. Equating the capture rate to $\sigma J/q$ gives

$$
n\sigma_{\rm mic}\langle v\rangle=\sigma nv_d
\quad\Rightarrow\quad
\sigma_{\rm mic}=\sigma\frac{v_d}{\langle v\rangle}.
$$

For a rough electron energy of 1 eV and the same effective mass, the speed is $9.2\times10^7\ \mathrm{cm/s}$. With a rough drift velocity of $10^7\ \mathrm{cm/s}$, the ratio is 9.2, and $\sigma_{\rm mic}$ is about $2\times10^{-17}\ \mathrm{cm^2}$. This is an order-of-magnitude estimate, since both the energy and the drift velocity are rough. The relation holds in the bulk of the oxide. Next to a gate that absorbs the electrons, the path per net electron falls to about half, which lowers the $\sigma$ inferred for the 50 nm oxide by about 1 percent for a mean free path near 1 nm and by several percent for 3 nm. The estimate does not correct the exercise's answer; it answers a different question. To predict filling from injected charge, use $\sigma$. To discuss the trap's physical size, you also need the electron speeds.

### How far to trust it in a real oxide

The chosen field is 0.2 of a rough breakdown field of $10\ \mathrm{MV/cm}$, so the oxide is far from breakdown, though this alone does not rule out that new traps form. The trap density and depth are round choices, and processed oxides can differ widely from them. The assumption I would doubt first is a single cross section. In the mixture above, the true values lie a factor of 3.5 above and a factor of 2.9 below the inferred one, far outside the 5 percent reading error.

Two changes of conditions need particular care. Injection at much higher fields can create traps while it fills them; the plateau then drifts, and I have not sized that effect. In an oxide only a few nanometres thick, the two tunnelling layers would meet: with the same field, trap depth and capture rate, they add up to 6.7 nm, or roughly 6 to 8 nm over the range of masses above. Such a film would hold little of this charge, and the 63 percent method would lose its signal.

The numerical output below lists the main values used here.

## Numbers as computed

```
Elementary charge: 1.6022e-19 C
Injected charge Q63: 1.0 mC/cm2
Electrons injected at Q63: 6.242e+15 1/cm2
Filled fraction 1-1/e: 63.21 %
Cross section: 1.602e-16 cm2
Cross section, converted: 0.0160 nm2
Radius of equal disc: 0.0714 nm
Cross section if f=0.61: 1.509e-16 cm2
Cross section if f=0.63: 1.593e-16 cm2
Cross section if f=0.65: 1.682e-16 cm2
Disc simulation, traps: 10000
Disc simulation, electrons: 1499999
Disc simulation, Q63: 1.026 mC/cm2
Disc simulation, filled at 1 mC/cm2: 62.3 %
Disc simulation, filled at 3 mC/cm2: 94.8 %
One cross section, filled at 3 mC/cm2: 95.0 %
Mixture, larger sigma: 5.59e-16 cm2
Mixture, smaller sigma: 5.59e-17 cm2
Mixture, filled at 3 mC/cm2: 82.5 %
False plateau, sigma factor: 1.089
Escape/capture ratio in test: 0.20
Escape test, plateau: 83.3 %
Escape test, sigma factor: 1.200
Oxide thickness: 50 nm
Oxide field: 2.0 MV/cm
Breakdown field, rough: 10 MV/cm
Field/breakdown field: 0.20
Current density: 10 uA/cm2
Injection time to Q63: 100 s
Capture rate per trap: 0.0100 1/s
Temperature: 300 K
Trap density: 2.0e+11 1/cm2
Relative permittivity: 3.9
Initially captured beam fraction: 3.20e-05
Full flat-band shift: 0.232 V
Largest field change: 0.0464 MV/cm
Field change/applied field: 2.32 %
Trap depth: 2.5 eV
Effective mass ratio, rough: 0.42
Attempt rate, rough: 1e+13 1/s
Thermal emission rate: 1.0e-29 1/s
Tunnelling depth at substrate: 3.10 nm
Tunnelling depth at gate: 3.56 nm
Flat-band signal lost: 12.5 %
Tunnelling, sigma factor: 1.0047
Drift velocity, rough: 1e+07 cm/s
Electron energy, rough: 1.0 eV
Speed at this energy: 9.15e+07 cm/s
Speed/drift velocity: 9.2
Microscopic cross section: 1.8e-17 cm2
```
